# Steady water profile in oxide receding under constant-rate polishing

Let the surface of a thick, initially dry oxide recede at constant speed $R$ while the liquid above it holds the water concentration at the surface at $C_s$. If water diffuses in the oxide with constant diffusivity $D$, its concentration at depth $x$ below the moving surface tends to

$$
C(x)=C_s e^{-x/\ell},\qquad \ell=\frac{D}{R}. \tag{1}
$$

Diffusion carries water inward and polishing brings the surface after it. In the steady state the two balance at every depth, and $\ell$ is the distance over which the concentration falls by a factor $e$. The profile is steady relative to the surface, not relative to the oxide, and it is approached in time rather than attained at a finite moment.

To derive this, let $z$ be a coordinate fixed in the oxide, increasing into it, with the surface at $z=0$ when polishing starts. At time $t$ the surface is at $z=Rt$. The oxide itself does not flow, so the concentration $c(z,t)$ in the remaining material obeys the ordinary diffusion equation

$$
\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial z^2},\qquad z>Rt,\qquad c(Rt,t)=C_s .
$$

This assumes that swelling is negligible and that no water is held back by slow chemical trapping, a case taken up below. Define the depth $x=z-Rt$ and write $C(x,t)=c(x+Rt,t)$. At fixed $x$ the point in the oxide moves inward at speed $R$, so the chain rule gives

$$
\frac{\partial C}{\partial t}
=\frac{\partial c}{\partial t}+R\frac{\partial c}{\partial z}
=D\frac{\partial^2C}{\partial x^2}+R\frac{\partial C}{\partial x}. \tag{2}
$$

The sign of the last term can be read from the flux. Equation (2) is $\partial C/\partial t=-\partial J/\partial x$ with

$$
J=-D\frac{\partial C}{\partial x}-RC .
$$

Seen from the surface, the oxide and the water in it approach at speed $R$, in the direction of decreasing $x$. This is the negative flux $-RC$.

In the steady state $J$ does not depend on $x$. Far below the surface the oxide is dry, so $C$ and its slope vanish there and the constant is zero. Hence

$$
D\frac{dC}{dx}=-RC,\qquad \frac{dC}{C}=-\frac{R}{D}\,dx .
$$

Integration from the surface, where $C=C_s$, gives (1). If the oxide instead begins with a uniform water concentration $C_b$, the deep flux is $-RC_b$. The steady equation becomes $D\,dC/dx=-R(C-C_b)$, and the same integration gives $C=C_b+(C_s-C_b)e^{-x/\ell}$. The background changes the amplitude but not the depth.

For dry oxide the water content per unit area is

$$
N=\int_0^\infty C_s e^{-x/\ell}\,dx=C_s\ell=\frac{C_sD}{R}.
$$

The diffusive flux entering at the surface is $-D\,C'(0)=DC_s/\ell=RC_s$. This equals the rate at which water leaves with the removed oxide, so $N$ stays constant although water enters all the time.

The numerical example is a gentle buff of porous silicon dioxide deposited from ozone and TEOS (tetraethyl orthosilicate). Its inputs are rough assumed values: $R=20$ nm/min, $D=60$ nm²/min and $C_s=1$ molecule/nm³, with a film 500 nm thick. Then

$$
\ell=\frac{60\ \mathrm{nm^2/min}}{20\ \mathrm{nm/min}}=3.0\ \mathrm{nm},
$$

or 30 Å. The concentration falls to 0.37 of its surface value at 3 nm and to 0.05 at 9 nm. The content is $1\times3.0=3.0$ molecules/nm², and the steady uptake is $1\times20=20$ molecules/nm²/min. The film is 167 decay lengths thick, so its lower boundary has no practical influence at the start. The treatment as a half-space would fail once the remaining thickness became comparable with $\ell$.

How soon the steady profile applies follows from the time-dependent solution. Measure depth in units of $\ell$ and time in units of $D/R^2$:

$$
y=\frac{x}{\ell},\qquad T=\frac{R^2t}{D},\qquad f=\frac{C}{C_s}.
$$

Each term in (2) then carries the same factor $C_sR^2/D$, and division by it leaves

$$
f_T=f_{yy}+f_y,\qquad f(0,T)=1,\qquad f(y,0)=0\quad(y>0), \tag{3}
$$

where subscripts denote derivatives. The solution can be built from the function $w(Z,T)=\operatorname{erfc}(Z/2\sqrt T)$, where $\operatorname{erfc}a=(2/\sqrt\pi)\int_a^\infty e^{-v^2}dv$ and $\operatorname{erf}a=1-\operatorname{erfc}a$. Differentiation gives

$$
w_Z=-\frac{e^{-Z^2/4T}}{\sqrt{\pi T}},\qquad
w_{ZZ}=\frac{Z\,e^{-Z^2/4T}}{2\sqrt\pi\,T^{3/2}}=w_T ,
$$

so $w$ obeys the diffusion equation without drift. Setting $Z=y+T$ adds $w_Z$ to the time derivative at fixed $y$, and $w(y+T,T)$ therefore satisfies (3).

A second solution comes from writing $f=e^{-y}g$. Since $f_y=e^{-y}(g_y-g)$ and $f_{yy}=e^{-y}(g_{yy}-2g_y+g)$, equation (3) becomes $g_T=g_{yy}-g_y$. The drift has changed sign, so $g=w(y-T,T)$ is a solution. Half the sum of the two is

$$
f(y,T)=\frac12\left[
\operatorname{erfc}\frac{y+T}{2\sqrt T}
+e^{-y}\operatorname{erfc}\frac{y-T}{2\sqrt T}
\right]. \tag{4}
$$

At $y=0$ the identity $\operatorname{erfc}(a)+\operatorname{erfc}(-a)=2$ gives $f=1$. For $y>0$ and $T\to0$ both arguments tend to $+\infty$, so $f\to0$. All conditions are met. No other bounded solution that decays at depth meets them: the difference $\delta$ of two such solutions vanishes at the surface and initially, and

$$
\frac12\frac{d}{dT}\int_0^\infty\delta^2dy
=\int_0^\infty\delta(\delta_{yy}+\delta_y)\,dy
=-\int_0^\infty\delta_y^2\,dy\le0 .
$$

The integral of $\delta^2$ starts at zero, cannot increase and cannot be negative, so $\delta=0$.

As $T\to\infty$ at fixed $y$, the first error function in (4) tends to zero and the second to 2, which leaves $f=e^{-y}$. For the rate of approach, let $a_\pm=(T\pm y)/2\sqrt T$. Then

$$
f-e^{-y}=\frac12\left[\operatorname{erfc}a_+-e^{-y}\operatorname{erfc}a_-\right],
\qquad a_\pm^2=\frac T4\pm\frac y2+\frac{y^2}{4T}.
$$

For large $a$, integration by parts gives $\operatorname{erfc}a\simeq e^{-a^2}/(a\sqrt\pi)$. The two terms then share the exponential $E=\exp(-y/2-y^2/4T-T/4)$, and

$$
f-e^{-y}\simeq E\sqrt{\frac T\pi}\left[\frac1{T+y}-\frac1{T-y}\right]
\simeq-\frac{2y}{\sqrt\pi\,T^{3/2}}\,E . \tag{5}
$$

The leading parts of the two fractions cancel, so the next term of the expansion must be checked. It replaces $1/a$ by $1/a-1/(2a^3)$. Because the result is a difference between nearby values of $a$, the relative correction is the ratio of the derivatives, $-3/(2a^2)\simeq-6/T$. Equation (5) therefore requires $T\gg6$ and $y\ll T$. The negative sign shows that the profile approaches its limit from below.

The total content gives a more practical measure of the start-up time. Let $m=\int_0^\infty f\,dy=N/(C_s\ell)$. Integrating (3) over depth gives $dm/dT=-f_y(0,T)-1$. The surface slope from (4) has one contribution from each error function and one from the factor $e^{-y}$:

$$
-f_y(0,T)=\frac{e^{-T/4}}{\sqrt{\pi T}}
+\frac12\operatorname{erfc}\left(-\frac{\sqrt T}{2}\right)
=\frac{e^{-T/4}}{\sqrt{\pi T}}+1-\frac12\operatorname{erfc}\frac{\sqrt T}{2}.
$$

Put $u=\sqrt T/2$, so that $dT=8u\,du$. Then

$$
\frac{dm}{du}=\frac4{\sqrt\pi}e^{-u^2}-4u\operatorname{erfc}u .
$$

The first term integrates to $2\operatorname{erf}u$. For the second, integration by parts gives

$$
\int_0^u4v\operatorname{erfc}v\,dv
=2u^2\operatorname{erfc}u+\frac4{\sqrt\pi}\int_0^uv^2e^{-v^2}dv,
$$

and a further integration by parts turns the last term into $\operatorname{erf}u-2ue^{-u^2}/\sqrt\pi$. Subtraction yields

$$
m=\operatorname{erf}u-2u^2\operatorname{erfc}u+\frac{2u}{\sqrt\pi}e^{-u^2}. \tag{6}
$$

At early times $m\simeq4u/\sqrt\pi=2\sqrt{T/\pi}$, which in the original variables is $N\simeq2C_s\sqrt{Dt/\pi}$. The removal rate has dropped out, because diffusion at first outruns the surface. At late times $m\to1$.

In the example the time unit is $60/20^2=0.15$ min. The content reaches 72% of its final value at $T=1$ and 94% at $T=4$. It reaches 95% after 0.64 min, when about 13 nm of oxide has been removed. A buff that removes much less than this ends before the steady profile is established.

Equations (4) and (6) were tested against a diffusion calculation on fixed oxide from which thin surface layers, each $0.02\,\ell$ thick, were deleted in turn. At $T=1$, with the states before and after a deletion averaged, the profile at depths of at least $0.1\,\ell$ agreed with (4) to within $0.006\,C_s$, and the content agreed with (6) to within $0.006\,C_s\ell$.

Real abrasion removes material in pieces, and the same balance can be worked out for a uniform bite of thickness $h$ taken every $h/R$. Between bites, a tail $e^{-qx}$ grows by the factor $e^{Dq^2h/R}$. The bite shifts the depth origin and multiplies the tail by $e^{-qh}$. The tail repeats from cycle to cycle if $Dq^2h/R=qh$, which for $q\ne0$ gives $q=R/D$. The decay length of the deep tail is still $\ell$. For bites much thicker than $\ell$, however, this tail holds little of the water, and the depth just before a bite is set by diffusion between bites, of order $\sqrt{Dh/R}$.

The content does change within a cycle. Let $P=\int_0^\infty xC\,dx$. During diffusion, two integrations by parts give $dP/dt=D\int_0^\infty xC_{xx}\,dx=DC_s$, so $P$ gains $DC_sh/R$ per cycle. If $C$ and $N_-$ are the profile and content just before a bite, the bite changes $P$ to

$$
\int_h^\infty(x-h)C\,dx=P-hN_-+\int_0^h(h-x)C\,dx .
$$

In a repeating cycle the gain and loss are equal, and therefore

$$
N_-=C_s\ell+\frac1h\int_0^h(h-x)C\,dx . \tag{7}
$$

Since $0\le C\le C_s$, the excess over $C_s\ell$ lies between zero and $C_sh/2$. For $h=0.5$ nm the simulated content is 3.24 molecules/nm² before a bite and 2.77 after it. Both lie within about 8% of the continuous value, and the simulated decay length is 3.00 nm.

The exponential shape depends on constant diffusivity. If $D$ depends on concentration, the zero-flux condition is $D(C)\,dC/dx=-RC$. Rearranged as $C\,dx=-D(C)\,dC/R$, it gives the content without the profile being known:

$$
N=\frac1R\int_0^{C_s}D(C)\,dC .
$$

For $D(C)=D_sC/C_s$ the factor $C$ cancels from the zero-flux condition, leaving a constant slope:

$$
C=C_s\left(1-\frac{Rx}{D_s}\right)\quad\text{for }x<\frac{D_s}{R},
$$

with dry oxide beyond. The length $D_s/R$ survives, but it is now the end of a straight line, and the content is half that of the exponential with $D=D_s$. A time-dependent calculation gave 0.51 of $C_sD_s/R$ instead of 0.50. Its one-sided difference for the drift, on cells of width $0.02\,D_s/R$, adds a numerical diffusivity of $R$ times half a cell, or $0.01\,D_s$. By the integral for $N$ this accounts for the excess of 0.01.

Trapping can change the depth itself. Suppose that mobile water of concentration $C$ has free diffusivity $D_f$, is captured at rate $k_1$ and is released at rate $k_2$ from an immobile form of concentration $S$. The immobile water does not diffuse, but the surface still approaches it. The steady equations are

$$
D_fC''+RC'-k_1C+k_2S=0,\qquad RS'+k_1C-k_2S=0 .
$$

For profiles proportional to $e^{-qx}$ the second equation gives $S=k_1C/(k_2+Rq)$. Adding the two equations cancels the exchange terms, and integrating the sum from dry oxide gives $D_fC'+R(C+S)=0$. Together,

$$
D_fq=R\left[1+\frac{k_1}{k_2+Rq}\right]. \tag{8}
$$

For $q>0$ the left side rises from zero while the right side falls, so there is one positive root. If exchange is fast, $k_2\gg Rq$, the depth is $1/q=D_{\rm eff}/R$ with $D_{\rm eff}=D_f/(1+k_1/k_2)$. Equation (1) then holds with this effective diffusivity, and $C_s$ may count free and bound water together. If capture is slow, $k_1\ll Rq$, the depth is $D_f/R$.

This matters because a diffusivity inferred from slow water uptake may already include trapping that has no time to act during polishing. As an illustration, take $k_1/k_2=10$ and $D_f=660$ nm²/min, so that $D_{\rm eff}=660/11=60$ nm²/min as before. With $R$ held at 20 nm/min, release rates of 1000, 1 and 0.001 per minute give depths of 3.0, 8.4 and 32 nm. The slow limit is $660/20=33$ nm. The same $D_{\rm eff}$ is thus compatible with depths that differ by a factor of about eleven. An uptake measurement gives $D_{\rm eff}$ only if it lasts much longer than the release time $1/k_2$, which is 1000 minutes in the slowest case, and if the film is much thicker than $\sqrt{D_{\rm eff}/k_2}$, so that it is still far from full at such times. In the slowest case this length is about 245 nm. The 500 nm film of the example is only twice as thick; wetted on one face and sealed at the other, its final approach to saturation proceeds at a rate corresponding to a diffusivity just under 40 nm²/min rather than 60.

Temperature acts through $D$. If $D\propto e^{-E_a/k_B\Theta}$, where $\Theta$ is the absolute temperature, then warming from $\Theta_1$ to $\Theta_2$ multiplies the depth at fixed $R$ by

$$
\exp\left[\frac{E_a}{k_B}\left(\frac1{\Theta_1}-\frac1{\Theta_2}\right)\right].
$$

With an assumed $E_a=0.80$ eV, warming from 313 K to 323 K gives a factor of 2.5 and a depth of 7.5 nm. This activation energy is high for the assumed $D$: together they imply a prefactor of about 0.08 cm²/s, well above a simple hopping estimate of order $10^{-3}$ cm²/s. With 0.4 to 0.6 eV the factor is 1.6 to 2.0. If heating also raises the removal rate, the depth increases by less, and it falls if $R$ rises by a larger factor than $D$.

Nor does the profile stay frozen when removal stops while the surface remains wet. Let $\sigma=\sqrt{Dt}$ for an idle time $t$, and let $a=\sigma/\ell$. The wet surface alone would contribute $C_s\operatorname{erfc}(x/2\sigma)$, with content $2C_s\sigma/\sqrt\pi$. To this is added the spreading of the initial exponential with zero concentration at the surface. By the method of images, water starting at depth $x$ remains in the oxide with probability $\operatorname{erf}(x/2\sigma)$. Its contribution, integrated by parts, is

$$
C_s\int_0^\infty e^{-x/\ell}\operatorname{erf}\frac{x}{2\sigma}\,dx
=\frac{C_s\ell}{\sigma\sqrt\pi}\int_0^\infty e^{-x/\ell-x^2/4\sigma^2}dx
=C_s\ell\,e^{a^2}\operatorname{erfc}a ,
$$

where the last step completes the square, $x/\ell+x^2/4\sigma^2=(x/2\sigma+a)^2-a^2$. Hence

$$
\frac{N}{C_s\ell}=\frac{2a}{\sqrt\pi}+e^{a^2}\operatorname{erfc}a . \tag{9}
$$

One minute of wet idling gives $a=\sqrt{60}/3.0=2.6$. The content grows by a factor of 3.1, to 9.4 molecules/nm². A measurement made after such a delay does not record the polishing profile.

Set beside real polishing, the least certain input is the diffusivity. The assumed value, $1.0\times10^{-14}$ cm²/s, is meant for a porous deposited oxide, and the removal rate is that of a gentle buff. At a more ordinary rate of 200 nm/min with the same $D$, the formula gives 0.30 nm. This is less than the mean spacing of SiO₂ units, 0.36 nm for an assumed density of 2.2 g/cm³. For a denser oxide with a diffusivity a thousand times smaller, even the gentle buff gives only 0.003 nm. Such lengths cannot be read as resolved concentration profiles; they say only that this mechanism confines the water to the outermost few layers of the network, or to less. In the examples worked here, slow trapping raises the depth during polishing by a factor of up to about eleven and heating by 2.5, while uniform bites leave the decay length of the deep tail unchanged. Stress-enhanced diffusion, swelling and chemical damage by the slurry are left out and have not been sized. A hydrated layer several nanometres deep, present during steady polishing at an ordinary removal rate, would therefore require a larger diffusivity than the one assumed here, slow trapping with a free diffusivity well above the effective one, bites much thicker than $\ell$, or a process outside this model. The bites would have to be very thick: the $1/e$ depth before a thick bite is about $1.27\sqrt{Dh/R}$, so 3 nm at 200 nm/min needs uniform bites of about 18 nm taken every 5.5 s. A layer found afterwards may simply record wet idling: with the same $D$, one minute of it carries the $1/e$ depth to about 10 nm after polishing at either 20 or 200 nm/min. The values used in the example are collected in the numerical output below.

## Table of computed values

```
removal rate R: 20 nm/min
diffusivity D: 60 nm^2/min
D converted: 1.00e-14 cm^2/s
surface concentration: 1.0 molecule/nm^3
film thickness: 500 nm
penetration depth D/R: 3.00 nm
penetration depth converted: 30.0 angstrom
film thickness / depth: 166.7 (no unit)
steady C/Cs at 1 nm: 0.7165
steady C/Cs at 3 nm: 0.3679
steady C/Cs at 6 nm: 0.1353
steady C/Cs at 9 nm: 0.0498
steady water content: 3.00 molecule/nm^2
steady uptake: 20.0 molecule/nm^2/min
time scale D/R^2: 0.150 min
content fraction at T=1: 0.7201
content fraction at T=4: 0.9432
content fraction at T=10: 0.9944
time to 95% content: 0.644 min
oxide removed by then: 12.87 nm
bite thickness: 0.50 nm
simulated deep decay length with bites: 3.001 nm
content before bite: 3.240 molecule/nm^2
content after bite: 2.770 molecule/nm^2
simulated content / Cs l for D proportional to C: 0.510
assumed bound/free ratio: 10 (no unit)
free diffusivity in trapping case: 660 nm^2/min
depth for release 0.001 per min: 32.47 nm
depth for release 1 per min: 8.36 nm
depth for release 1000 per min: 3.02 nm
wet idle time: 1.0 min
content after wet idle: 9.36 molecule/nm^2
content growth in wet idle: 3.12 times
assumed activation energy: 0.80 eV
starting temperature: 313 K
heating: 10 K
D and depth increase on heating: 2.50 times
depth after heating at same R: 7.51 nm
assumed oxide density: 2.2 g/cm^3
mean SiO2 unit spacing: 0.357 nm
ordinary removal rate: 200 nm/min
formal depth at ordinary rate: 0.300 nm
dense-oxide D factor: 0.001 (no unit)
formal dense-oxide depth at 20 nm/min: 0.0030 nm
```
